# Sm³⁺ in Sm₂O₃: what moves the susceptibility?

## Premises and conventions

- Independent 4f ions, LS coupling, lowest term only, no crystal field, spin g-factor 2.
- SI units; $\chi=\mu_0M/B$ in a weak field; $n$ = ions per volume; $\chi$ counts the 4f moments alone.
- Spin–orbit term $\lambda\,\mathbf L\cdot\mathbf S$ with $\lambda>0$ and $\mathbf L,\mathbf S$ in units of $\hbar$, so $E(J)-E(J-1)=\lambda J$.
- Sm³⁺ (4f⁵): $L=5$, $S=5/2$, $J=5/2,\dots,15/2$. First gap $\Delta=E(7/2)-E(5/2)=7\lambda/2$.
- Model values, assumed: $\Delta/k$ = 1500 K, $n$ = 3 × 10²² cm⁻³.

## Result

The Zeeman operator is $\mu_BB(L_z+2S_z)=\mu_BB(J_z+S_z)$. $J_z$ is diagonal in $J$; $S_z$ also mixes $J$ with $J\pm1$:

$$\sum_M|\langle J-1,M|S_z|J,M\rangle|^2=\frac{F(J)}{12},\qquad F(J)=\frac{[(S+L+1)^2-J^2]\,[J^2-(S-L)^2]}{J}.$$

In second order each neighbour $J'$ adds $2\mu_B^2|\langle J',M|S_z|J,M\rangle|^2/[E(J')-E(J)]$ to the polarizability of state $M$. The average over the $2J+1$ states is

$$\alpha_J=\frac{\mu_B^2}{6(2J+1)}\left[\frac{F(J+1)}{E(J+1)-E(J)}-\frac{F(J)}{E(J)-E(J-1)}\right].$$

A term whose neighbour does not exist is dropped. Adding the Curie terms and weighting by population:

$$\chi=\mu_0n\,\frac{\sum_J(2J+1)\left[\dfrac{g_J^2\mu_B^2J(J+1)}{3kT}+\alpha_J\right]e^{-E(J)/kT}}{\sum_J(2J+1)\,e^{-E(J)/kT}},$$

$$g_J=\frac32+\frac{S(S+1)-L(L+1)}{2J(J+1)}.$$

**Low $T$, ground level alone populated.**

- Sm³⁺: $g_{5/2}=2/7$ and $F(7/2)=60\cdot6/(7/2)$, so
$$\chi=\mu_0n\mu_B^2\left[\frac{5}{21kT}+\frac{20}{7\Delta}\right].$$
- Eu³⁺ (4f⁶, $L=S=3$, $J=0$): no Curie term, $F(1)=48$, so $\chi=8\mu_0n\mu_B^2/\lambda$.

**Scaling.** All gaps are fixed multiples of $\Delta$. With $t=kT/\Delta$,

$$\chi=\frac{\mu_0n\mu_B^2}{\Delta}\,G(t)\quad\Rightarrow\quad\frac{\partial\ln\chi}{\partial\ln\Delta}=-1-\frac{\partial\ln\chi}{\partial\ln T}.$$

**Minimum.** On heating, the ground-level Curie term falls, while the $J=7/2$ level, with its larger moment, fills. The full sum has a minimum at $t_m$ = 0.280, i.e. $T_m$ = 420 K, where $\chi$ = 6.37 × 10⁻⁴.

## Question

Predict the sign and size of the change in $\chi$:

- **A.** Start at $T_m$. Multiply $T$ by 0.9, or by 1.1.
- **B.** Stay at $T_m$. Multiply $\Delta$ by 1.1.
- **C.** Repeat B at 30 K.
- **D.** At 30 K, with the original $\Delta$, replace every Sm³⁺ by Eu³⁺; assume the same $n$ and $\lambda$.

## Reasoning first

**A.** The slope is zero at the minimum. $\chi$ rises either way, in second order of the step.

**B.** The temperature slope is zero, so the scaling law gives $\partial\ln\chi/\partial\ln\Delta=-1$: $\chi$ falls. For the finite step, the prefactor $1/\Delta$ alone gives a fall of 9.09 %. But $t$ also leaves the minimum, so $G$ rises a little. The fall is slightly smaller than that.

**C.** Now the ground level alone counts. Its Curie term does not contain $\Delta$; the mixing term goes as $1/\Delta$. The mixing term's share of $\chi$ is

$$s=\frac{20/7}{20/7+5/(21t)}=\frac{12t}{1+12t},$$

here 0.194. $\chi$ falls by the fraction $s$ of the prefactor's fall, so by less than in B.

**D.** Two effects compete.

- The Curie term vanishes: down.
- The mixing term goes from $20/(7\Delta)=40/(49\lambda)$ to $8/\lambda$, a factor 49/5: up.

The sign therefore depends on $T$. With $8/\lambda=28/\Delta$, the two ions tie at

$$\frac{kT_\times}{\Delta}=\frac{5/21}{28-20/7},$$

which gives $T_\times$ = 14.2 K. The crystal is warmer than this, so $\chi$ rises.

## Then calculation

A–C use the full sum over $J$; D uses the two low-$T$ formulas.

| Change | Predicted sign | Calculated change in $\chi$ |
|---|---|---|
| A, $T$ × 0.9 | up, second order | +0.24 % |
| A, $T$ × 1.1 | up, second order | +0.17 % |
| B, $\Delta$ × 1.1 at $T_m$ | down | −8.92 % |
| C, $\Delta$ × 1.1 at 30 K | down, weaker | −1.76 % |
| D, Sm → Eu at 30 K | up | × 1.90 |

**Consequences**

- At the minimum, $\chi$ responds in first order to the gap but not to temperature.
- After change B the minimum lies at 1.1 $T_m$. Heating the crystal to that point makes the fall equal to the prefactor's 9.09 %.
- Below $T_\times$ change D reverses sign: the Curie term of Sm³⁺ then outweighs the stronger mixing in Eu³⁺.